**Numerical test of the valley-coupling reduction at a hyperbolic-tangent interface**

For valleys at $\pm k_0$ and an interface of width parameter $L$, a slowly varying envelope density gives the sharp-step coupling multiplied by $S=\pi k_0L/\sinh(\pi k_0L)$. The program asserts that direct quadrature of the interface gradient reproduces $S$, and that Gaussian densities approach the slow limit with the predicted first correction and within the derived error bound. It also asserts the complex-pole formula for a wide interface and the force balance for envelopes solved by finite differences. At $L=0.20$ nm, with a 0.15 eV barrier and a field of 0.05 MV/cm, $S=0.0256$; the formula gives a splitting of 13.0 µeV and direct integration gives 13.3 µeV. The phase of the coupling is not well described in this case: the complex relative deviation is 1.03, and it falls to 0.48 for a lower barrier and weaker force. A variance formula for random Ge atoms is asserted against 1000 explicit random samples in a 4 nm dot. For a 14 nm dot it gives a random coupling 2.4 times the smooth-interface coupling.

## Numerical check

```python
# RESULT UNDER TEST
# An interface U(z) = (U0/2)(1 + tanh(z/L)) couples two valleys at +k0 and -k0 by
#   Delta = integral exp(-i q z) U(z) rho(z) dz,   q = 2 k0,
# where rho is the envelope density. For slowly varying rho this is the
# sharp-step value U0 rho(0)/(i q) times S = pi k0 L / sinh(pi k0 L).
# Units: eV and nm. "force" is the electric force on the electron in eV/nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.interpolate import CubicSpline

# Rough round parameters in the regime of a Si/SiGe quantum-dot well
a0 = 0.543            # cubic lattice constant, nm
k0 = 0.85 * 2 * np.pi / a0
q = 2 * k0
barrier = 0.15        # eV
field = 0.05          # MV/cm
force = field * 1e8 * 1e-9   # eV/nm
mass = 0.92           # longitudinal mass / electron mass
width = 0.2           # L, nm
ge_barrier = 0.30     # Ge fraction of the barrier
dot_radius = 14.0     # density exp(-r^2/R^2)/(pi R^2), nm
temperature = 0.1     # K
kinetic = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18  # eV nm^2


def reduction(L):
    x = np.pi * k0 * L
    return x / np.sinh(x)


def profile(z, L):
    return (z > 0).astype(float) if L == 0 else 0.5 * (1 + np.tanh(z / L))


# Test 1: transform of the interface gradient by direct quadrature
for L in (0.05, 0.1, 0.2, 0.4):
    t = np.arange(-25, 25, 0.005)
    direct = np.sum(np.cos(q * L * t) / np.cosh(t)**2) * 0.005 / 2
    assert abs(direct / reduction(L) - 1) < 1e-7

# Test 2: given Gaussian densities; slow limit, first correction, error bound
s = np.pi * width / 2
h = 0.002
gauss_dev = []
for w in (10.0, 20.0, 40.0):
    c = -w / 2
    z = (np.arange(round(-8 * w / h), round(8 * w / h)) + 0.5) * h
    rho = np.exp(-((z - c) / w)**2)
    rho0 = np.exp(-(c / w)**2)
    wave = np.exp(-1j * q * z)
    sharp = h * np.sum(wave * profile(z, 0) * rho)
    smooth = h * np.sum(wave * profile(z, width) * rho)
    slope = 2 * c / w**2
    assert abs(sharp * 1j * q / rho0 - 1) < 1.2 * abs(slope) / q + 2e-4
    dev = smooth / sharp / reduction(width) - 1
    predicted = -1j * slope * (s / np.tanh(q * s) - 1 / q)
    assert abs(dev - predicted) < 0.1 * abs(predicted)
    gauss_dev.append(abs(dev))
    d1 = np.gradient(rho, h)
    d2 = np.gradient(d1, h)
    top = np.max(np.abs(d1))
    bound = width * np.log(2) * top + (top + h * np.sum(np.abs(d2))) / q
    assert abs(1j * q * smooth - rho0 * reduction(width)) <= bound
assert gauss_dev[0] > gauss_dev[1] > gauss_dev[2]

# Test 3: wide interface samples the density at the complex pole -i pi L/2
Lp, w, c = 0.3, 1.0, -0.5
z = (np.arange(-5000, 5000) + 0.5) * h
direct = h * np.sum(np.exp(-1j*q*z - ((z-c)/w)**2) * profile(z, Lp))
pole = -1j * np.pi * Lp / 2
from_pole = -1j*np.pi*Lp * np.exp(-((pole-c)/w)**2 - np.pi*k0*Lp)
assert abs(direct / from_pole - 1) < 1e-3


# Envelope solved in its own potential
def solve(U0, F, L, left=-30.0, right=10.0, step=0.005):
    z = (np.arange(round(left / step), round(right / step)) + 0.5) * step
    V = U0 * profile(z, L) - F * z
    hop = kinetic / step**2
    E, v = eigh_tridiagonal(V + 2 * hop, -hop * np.ones(len(z) - 1),
                            select='i', select_range=(0, 0))
    rho = v[:, 0]**2 / (step * np.sum(v[:, 0]**2))
    coupling = step * np.sum(np.exp(-1j * q * z) * V * rho)
    return z, rho, E[0], coupling


z, rho_sharp, E_sharp, c_sharp = solve(barrier, force, 0)
rho_step = np.interp(0.0, z, rho_sharp)
assert abs(barrier * rho_step / force - 1) < 5e-3      # force balance
sharp_formula = force / q
assert abs(abs(c_sharp) / sharp_formula - 1) < 0.03

table = []
for L in (0.05, 0.1, 0.2, 0.3, 0.4):
    zz, rr, EE, cc = solve(barrier, force, L)
    mean_push = barrier*np.sum(rr/np.cosh(zz/L)**2)*(zz[1]-zz[0])/(2*L)
    assert abs(mean_push / force - 1) < 5e-3
    table.append((L, reduction(L), abs(cc) / sharp_formula))
    if L == width:
        rho_smooth, E_smooth, c_smooth = rr, EE, cc
smooth_formula = sharp_formula * reduction(width)
assert abs(abs(c_smooth) / smooth_formula - 1) < 0.5   # fast-decaying density
log_slope = CubicSpline(z, rho_smooth)(0.0, 1) / CubicSpline(z, rho_smooth)(0.0)

# Test 4: a slower envelope (lower barrier, weaker field) obeys S more closely
U_slow, F_slow = 0.03, 0.0005
c_slow = solve(U_slow, F_slow, width, -60.0, 14.0)[3]
dev_main = abs(c_smooth * 1j * q / force / reduction(width) - 1)
dev_slow = abs(c_slow * 1j * q / F_slow / reduction(width) - 1)
assert dev_slow < dev_main

# Neglected effect: potential sampled on atomic layers a0/4 apart
layer = a0 / 4


def layer_sum(rho, L, offset):
    zl = (np.arange(-200, 70) + offset) * layer
    V = barrier * profile(zl, L) - force * zl
    return layer * np.sum(np.exp(-1j*q*zl) * V * CubicSpline(z, rho)(zl))


layer_sharp = abs(layer_sum(rho_sharp, 0, 0.5))
half_phase = q * layer / 2
assert abs(layer_sharp/sharp_formula/(half_phase/np.sin(half_phase)) - 1) < 0.05
layer_smooth = [abs(layer_sum(rho_smooth, width, o)) for o in np.arange(8) / 8]

# Neglected effect: random Ge atoms in each layer
zl = (np.arange(-200, 70) + 0.5) * layer
x_ge = ge_barrier * profile(zl, width)
amp = layer * barrier / ge_barrier * CubicSpline(z, rho_smooth)(zl)


def disorder_rms(radius, use):
    spread = a0**2 / (4 * np.pi * radius**2)
    return np.sqrt(np.sum((amp**2 * x_ge * (1 - x_ge))[use]) * spread)


# Test 5: variance formula against explicit random atoms in a small dot
rng = np.random.default_rng(7)
small = 4.0
near = np.abs(zl) < 1.5
axis = np.arange(-31, 32) * a0 / np.sqrt(2)
X, Y = np.meshgrid(axis, axis)
site_weight = np.exp(-(X**2 + Y**2)/small**2) / (np.pi*small**2) * a0**2 / 2
site_weight = site_weight.ravel().astype(np.float32)
assert abs(site_weight.sum() - 1) < 1e-3
samples = np.zeros(1000, complex)
for i in np.flatnonzero(near):
    atoms = rng.random((1000, site_weight.size), dtype=np.float32) < x_ge[i]
    fraction = atoms.astype(np.float32) @ site_weight
    samples += amp[i] * np.exp(-1j * q * zl[i]) * (fraction - x_ge[i])
sampled_rms = np.sqrt(np.mean(np.abs(samples)**2))
small_rms = disorder_rms(small, near)
assert abs(sampled_rms / small_rms - 1) < 0.12         # 1000-sample noise
random_coupling = disorder_rms(dot_radius, np.ones(len(zl), bool))

# Neglected effect: tunnelling through the tilted barrier (WKB)
wkb = 4 / 3 * (barrier - E_sharp)**1.5 / (np.sqrt(kinetic) * force)
thermal = const.k * temperature / const.e

print(f"lattice constant a0 = {a0:.3f} nm")
print(f"valley wave number k0 = {k0:.3f} 1/nm")
print(f"barrier U0 = {barrier:.3f} eV")
print(f"field = {field:.3f} MV/cm")
print(f"force F = {force:.4f} eV/nm")
print(f"longitudinal mass = {mass:.2f} electron masses")
print(f"width L = {width:.2f} nm = {10*width:.1f} angstrom")
print(f"10-90 % width = {2*np.arctanh(0.8)*width:.3f} nm")
print(f"pi k0 L = {np.pi*k0*width:.3f}")
print(f"reduction factor S = {reduction(width):.5f}")
print(f"level, sharp step = {E_sharp:.5f} eV")
print(f"level, smooth step = {E_smooth:.5f} eV")
print(f"density at sharp step = {rho_step:.5f} 1/nm")
print(f"F/U0 = {force/barrier:.5f} 1/nm")
print(f"sharp coupling, formula = {sharp_formula:.4e} eV")
print(f"sharp coupling, direct = {abs(c_sharp):.4e} eV")
print(f"smooth coupling, formula = {smooth_formula:.4e} eV")
print(f"smooth coupling, direct = {abs(c_smooth):.4e} eV")
print(f"splitting, formula = {2*smooth_formula:.4e} eV"
      f" = {2e6*smooth_formula:.2f} micro-eV")
print(f"splitting, direct = {2*abs(c_smooth):.4e} eV"
      f" = {2e6*abs(c_smooth):.2f} micro-eV")
print(f"rho'/rho at smooth interface = {log_slope:.3f} 1/nm")
print(f"|rho'/rho| pi L/2 = {abs(log_slope)*s:.3f}")
print("table: L (nm), S, direct |Delta|/(F/2k0)")
for L, S, full in table:
    print(f"  {L:.2f}  {S:.4e}  {full:.4e}")
print("Gaussian densities of width 10, 20, 40 nm:")
print("  complex relative deviation from S = "
      + ", ".join(f"{d:.5f}" for d in gauss_dev))
print(f"complex deviation, example = {dev_main:.3f}")
print(f"slower case: barrier {U_slow:.3f} eV, force {F_slow:.4f} eV/nm")
print(f"complex deviation, slower case = {dev_slow:.3f}")
print(f"layer sum, sharp coupling = {layer_sharp:.4e} eV")
print(f"layer sum, smooth, lowest = {min(layer_smooth):.4e} eV")
print(f"layer sum, smooth, highest = {max(layer_smooth):.4e} eV")
print(f"barrier Ge fraction = {ge_barrier:.2f}")
print(f"dot radius = {dot_radius:.1f} nm")
print(f"rms random-alloy coupling = {random_coupling:.4e} eV")
print(f"random/smooth coupling ratio = {random_coupling/abs(c_smooth):.3f}")
print(f"test dot {small:.1f} nm: rms formula = {small_rms:.4e} eV")
print(f"test dot {small:.1f} nm: rms sampled = {sampled_rms:.4e} eV")
print(f"WKB tunnelling factor, log10 = {-wkb/np.log(10):.1f}")
print(f"thermal energy at {temperature:.1f} K = {thermal:.3e} eV")
print("OK")
```

It prints:

```
lattice constant a0 = 0.543 nm
valley wave number k0 = 9.836 1/nm
barrier U0 = 0.150 eV
field = 0.050 MV/cm
force F = 0.0050 eV/nm
longitudinal mass = 0.92 electron masses
width L = 0.20 nm = 2.0 angstrom
10-90 % width = 0.439 nm
pi k0 L = 6.180
reduction factor S = 0.02559
level, sharp step = 0.02095 eV
level, smooth step = 0.02120 eV
density at sharp step = 0.03333 1/nm
F/U0 = 0.03333 1/nm
sharp coupling, formula = 2.5418e-04 eV
sharp coupling, direct = 2.5029e-04 eV
smooth coupling, formula = 6.5054e-06 eV
smooth coupling, direct = 6.6680e-06 eV
splitting, formula = 1.3011e-05 eV = 13.01 micro-eV
splitting, direct = 1.3336e-05 eV = 13.34 micro-eV
rho'/rho at smooth interface = -3.152 1/nm
|rho'/rho| pi L/2 = 0.990
table: L (nm), S, direct |Delta|/(F/2k0)
  0.05  6.9057e-01  6.8336e-01
  0.10  2.8180e-01  2.8140e-01
  0.20  2.5594e-02  2.6233e-02
  0.30  1.7469e-03  1.8653e-03
  0.40  1.0599e-04  1.1965e-04
Gaussian densities of width 10, 20, 40 nm:
  complex relative deviation from S = 0.02636, 0.01317, 0.00658
complex deviation, example = 1.027
slower case: barrier 0.030 eV, force 0.0005 eV/nm
complex deviation, slower case = 0.479
layer sum, sharp coupling = 3.3876e-04 eV
layer sum, smooth, lowest = 5.9330e-06 eV
layer sum, smooth, highest = 7.4071e-06 eV
barrier Ge fraction = 0.30
dot radius = 14.0 nm
rms random-alloy coupling = 1.6273e-05 eV
random/smooth coupling ratio = 2.441
test dot 4.0 nm: rms formula = 5.6956e-05 eV
test dot 4.0 nm: rms sampled = 5.4719e-05 eV
WKB tunnelling factor, log10 = -26.4
thermal energy at 0.1 K = 8.617e-06 eV
OK
```
